\section*{Joining an exponential tail to a Gaussian implant profile}

\section{What is free and what is given}

\textbf{Q:} You describe an implanted dopant by a Gaussian around its peak and by an exponential deeper in. Where does one curve stop and the other begin? It looks to me like a choice made by eye.

\textbf{A:} Let us count what is left to choose. Let $x$ be the depth below the surface and $N(x)$ the concentration just after implantation, before any heating. The core is
\begin{equation}
G(x)=N_p\exp\left[-\frac{(x-R_p)^2}{2\sigma^2}\right],
\end{equation}
with peak concentration $N_p$, projected range $R_p$ and straggle $\sigma>0$. Beyond some depth $x_t$ the profile is instead
\begin{equation}
T(x)=N_t\exp\left[-\frac{x-x_t}{L}\right],
\end{equation}
where $L>0$ is the distance over which the concentration falls by a factor $e$. I take the core and $L$ as given. Two numbers remain: the joining point $x_t$ and the concentration $N_t$ there.

\textbf{Q:} Then let the curves meet. That should settle it.

\textbf{A:} It settles one of the two numbers. At $x=x_t$ the exponential equals $N_t$, so meeting means
\begin{equation}
N_t=G(x_t). \label{value}
\end{equation}
For every trial $x_t$ there is an $N_t$ that satisfies this. Continuity of value therefore fixes the height of the tail and leaves its starting point open. A second condition is needed, and the model asks that the slope be continuous too.

\textbf{Q:} Why should nature respect that? Ions know nothing of your two formulas.

\textbf{A:} They do not. Smooth joining is a property we impose on the description. The physical input is that some ions enter open crystal directions, lose energy more slowly and come to rest deeper than the rest. This is channelling, and an exponential is a convenient empirical shape for its tail. A kink at $x_t$ would be a feature with no physical cause, so we exclude it. Tangent joining is not the only description without a kink: a sum of a core and a separate channelled population is smooth as well, and it leaves the height of the tail free. What follows is a theorem about the model, not a law of ion stopping.

\section{The slope condition}

\textbf{Q:} Very well, match the slopes. But they contain $N_p$, so the joining point will depend on the dose.

\textbf{A:} Differentiate both pieces. The chain rule gives
\begin{align}
G'(x)&=-\frac{x-R_p}{\sigma^2}\,G(x), &
T'(x)&=-\frac{1}{L}\,T(x).
\end{align}
Equal slopes at $x_t$ require
\begin{equation}
-\frac{x_t-R_p}{\sigma^2}\,G(x_t)=-\frac{1}{L}\,T(x_t).
\end{equation}
By \eqref{value}, $G(x_t)=T(x_t)=N_t$, which is not zero. Dividing by $-N_t$ leaves
\begin{equation}
\frac{x_t-R_p}{\sigma^2}=\frac1L. \label{logslope}
\end{equation}
The peak height has cancelled. Multiplying by $\sigma^2$ and adding $R_p$,
\begin{equation}
\boxed{x_t=R_p+\frac{\sigma^2}{L}} \label{join}
\end{equation}
The dose does not enter as long as $R_p$, $\sigma$ and $L$ are held fixed. If accumulated damage changes the channelling, and with it $L$, then $x_t$ moves through $L$.

\textbf{Q:} Could there be a second solution, perhaps on the shallow side of the peak?

\textbf{A:} No. The left side of \eqref{logslope} is a straight line in $x_t$ with positive slope $1/\sigma^2$, so it takes the value $1/L$ once. Since $1/L>0$, the solution lies deeper than $R_p$. On the shallow side the Gaussian rises with depth and cannot match a falling exponential.

A rising exponential towards the surface is a different case. If it varies as $\exp[(x-x_s)/L_s]$ for $x<x_s$, its logarithmic slope is $+1/L_s$, and the same steps give
\begin{equation}
-\frac{x_s-R_p}{\sigma^2}=+\frac1{L_s}
\quad\Longrightarrow\quad
x_s=R_p-\frac{\sigma^2}{L_s}.
\end{equation}
This point lies inside the target if $L_s>\sigma^2/R_p$.

\textbf{Q:} I would like to see the result without your derivatives.

\textbf{A:} One can form the slopes from finite differences, scan the trial point over $R_p\pm6\sigma$, and look for places where they agree. For $(R_p,\sigma,L)=(110,40,20)$, $(50,20,35)$ and $(200,60,25)$~nm, each scan found one such place. The largest departure from \eqref{join} was $1.2\times10^{-5}$~nm.

\section{The height and shape of the tail}

\textbf{Q:} How far has the concentration dropped when the tail takes over?

\textbf{A:} Put $x_t-R_p=\sigma^2/L$ into the Gaussian:
\begin{equation}
\frac{N_t}{N_p}=\exp\left[-\frac{1}{2\sigma^2}\,\frac{\sigma^4}{L^2}\right]
=\exp\left[-\frac{\sigma^2}{2L^2}\right]. \label{drop}
\end{equation}
The drop depends on the ratio $\sigma/L$ alone. Taking the logarithm and solving for the positive $L$ gives
\begin{equation}
L=\frac{\sigma}{\sqrt{2\ln(N_p/N_t)}}.
\end{equation}
So one may prescribe the level at which the tail starts, but then $L$ is no longer free.

\textbf{Q:} Why bother with a switching point? Plot both curves and take the larger one.

\textbf{A:} That would give the wrong profile. Compare the two formulas at any depth, extending each beyond its own region. With $d=x-x_t$ we have $x-R_p=d+\sigma^2/L$, so
\begin{align}
\ln\frac{G(x)}{N_p}
&=-\frac{1}{2\sigma^2}\left(d^2+\frac{2d\sigma^2}{L}+\frac{\sigma^4}{L^2}\right)\nonumber\\
&=-\frac{d^2}{2\sigma^2}-\frac dL-\frac{\sigma^2}{2L^2},\\
\ln\frac{T(x)}{N_p}&=-\frac{\sigma^2}{2L^2}-\frac dL.
\end{align}
Subtracting the first from the second,
\begin{equation}
\ln\frac{T(x)}{G(x)}=\frac{(x-x_t)^2}{2\sigma^2}\ge0. \label{tangent}
\end{equation}
On a logarithmic plot the Gaussian is a downward parabola and the tail is its tangent. The tangent lies above the parabola on both sides of the point of contact. Taking the larger curve would select the exponential everywhere, even at the peak; taking the smaller would remove the tail. The model must switch at $x_t$.

\textbf{Q:} So the joined curve is perfectly smooth?

\textbf{A:} Its value and slope are continuous, its curvature is not. Differentiating $G'$ once more,
\begin{equation}
G''(x)=\left[\frac{(x-R_p)^2}{\sigma^4}-\frac1{\sigma^2}\right]G(x).
\end{equation}
At $x_t$ this is $N_t(1/L^2-1/\sigma^2)$, while the tail has $T''(x_t)=N_t/L^2$. The curvature jumps upward by $N_t/\sigma^2$. The terms $N_t/L^2$ cancel in the difference, and what remains is positive for every $L$, so no choice of $L$ removes the jump.

\textbf{Q:} What happens at extreme values of $L$?

\textbf{A:} For $L\ll\sigma$ the tail is steep. The Gaussian becomes that steep only far from its peak, so $x_t$ moves deep and $N_t/N_p$ tends to zero. The pure Gaussian returns. For $L=\sigma$ the joining point is $R_p+\sigma$, the inflection point of the Gaussian. For $L\gg\sigma$ the joining point approaches the peak and $N_t$ approaches $N_p$. The algebra still holds, but the ``tail'' is then most of the profile, and calling $R_p$ and $\sigma$ the range and straggle of the implant loses its meaning.

\section{Fixing the dose}

\textbf{Q:} An implanter is set to a dose, not to a peak concentration. Where does $N_p$ come from?

\textbf{A:} From the area under the joined curve. Let $Q$ be the retained dose, the number of atoms per unit area below the surface $x=0$:
\begin{equation}
Q=\int_0^{x_t}G(x)\,dx+\int_{x_t}^{\infty}T(x)\,dx .
\end{equation}
In the first integral set $u=(x-R_p)/(\sigma\sqrt2)$, so $dx=\sigma\sqrt2\,du$. The limits become $-R_p/(\sigma\sqrt2)$ and $\sigma/(L\sqrt2)$. Using $\int_0^b e^{-u^2}du=(\sqrt\pi/2)\,\mathrm{erf}(b)$ and the oddness of the error function,
\begin{equation}
\int_0^{x_t}G\,dx=N_p\sigma\sqrt{\frac{\pi}{2}}
\left[\mathrm{erf}\frac{R_p}{\sigma\sqrt2}+\mathrm{erf}\frac{\sigma}{L\sqrt2}\right].
\end{equation}
The second integral is $N_tL$. With \eqref{drop}, $Q=N_pw$, where the effective width is
\begin{equation}
w=\sigma\sqrt{\frac{\pi}{2}}
\left[\mathrm{erf}\frac{R_p}{\sigma\sqrt2}+\mathrm{erf}\frac{\sigma}{L\sqrt2}\right]
+Le^{-\sigma^2/(2L^2)}. \label{width}
\end{equation}

\section{Boron in silicon}

\textbf{Q:} Give me a case with numbers, and tell me whether the tail matters.

\textbf{A:} Take boron implanted into crystalline silicon at about 30~keV. Rough typical values are $R_p=110$~nm and $\sigma=40$~nm. For the channelling tail I take $L=20$~nm, also rough. The retained dose is $Q=10^{13}$~cm$^{-2}$ and the wafer has n-type doping $N_B=10^{15}$~cm$^{-3}$. Then
\begin{equation}
x_t=110+\frac{40^2}{20}=110+80=190\ \text{nm}.
\end{equation}
The drop is $N_t/N_p=e^{-1600/800}=e^{-2}=0.135$. Equation \eqref{width} gives $w=100.4$~nm, or $1.004\times10^{-5}$~cm, so
\begin{align}
N_p&=\frac{10^{13}}{1.004\times10^{-5}}=9.96\times10^{17}\ \text{cm}^{-3},\\
N_t&=0.1353\,N_p=1.35\times10^{17}\ \text{cm}^{-3}.
\end{align}
The tail contributes $20\times0.1353=2.7$~nm to the width of 100.4~nm, hence 2.7\% of the dose. The continued Gaussian would hold 2.3\% beyond 190~nm, so the tail adds only 0.4\%.

\textbf{Q:} Under three per cent. I could leave it out.

\textbf{A:} For the dose, perhaps. For the metallurgical junction, no. That is the depth $x_m$ at which the boron concentration has fallen to the background doping, and it is not the joining point. If $N_B<N_t$, it lies in the tail. Setting $T(x_m)=N_B$ and taking logarithms,
\begin{equation}
x_m=x_t+L\ln\frac{N_t}{N_B}. \label{xm}
\end{equation}
Here $x_m=190+20\ln(134.8)=190+98=288$~nm, or 0.288~$\mu$m.

Now drop the tail and keep $Q$, $R_p$, $\sigma$ and $N_B$ fixed. The peak becomes $1.00\times10^{18}$~cm$^{-3}$, and solving $G(x)=N_B$ on the deep side gives
\begin{equation}
x=R_p+\sigma\sqrt{2\ln\frac{N_p}{N_B}}=259\ \text{nm}.
\end{equation}
The tail deepens the metallurgical junction by 29~nm. The background is about a thousand times below the peak, and there a small part of the dose decides the answer. At 250~nm the tail is already $e^{60^2/3200}=3.08$ times the continued Gaussian, as \eqref{tangent} requires.

\textbf{Q:} Suppose I join at one straggle beyond the peak and match only the value. What do I lose?

\textbf{A:} At $R_p+\sigma=150$~nm the logarithmic slope of the core is $-0.025$~nm$^{-1}$ and that of the tail is $-0.050$~nm$^{-1}$. The profile has a kink where its relative steepness doubles. To see the effect on $x_m$, let $c$ be any joining point with matched value, and hold $N_p$ fixed. If the crossing lies beyond $c$, its depth is
\begin{equation}
x_m(c)=c+L\ln\frac{G(c)}{N_B}.
\end{equation}
Its derivative is
\begin{equation}
\frac{dx_m}{dc}=1-\frac{L(c-R_p)}{\sigma^2}=-\frac{L}{\sigma^2}(c-x_t),
\end{equation}
where the last form uses $R_p=x_t-\sigma^2/L$. Integrating from $x_t$ to $c$,
\begin{equation}
x_m(c)=x_m(x_t)-\frac{L}{2\sigma^2}(c-x_t)^2.
\end{equation}
Smooth joining gives the deepest crossing among these value-matched profiles. For $c=150$~nm the loss is $20\times40^2/(2\times40^2)=10$~nm.

\section{Which range, which straggle, which decay length}

\textbf{Q:} If I have a measured profile, I can compute its mean depth and standard deviation and put them into \eqref{join}.

\textbf{A:} Those are moments of the whole profile, while $R_p$ and $\sigma$ in the formula belong to the Gaussian core. In the example the joined profile has mean depth 110.9~nm and standard deviation 40.3~nm. These would give $110.9+40.3^2/20=192.1$~nm instead of 190~nm. The error is 2~nm in this example only because two effects partly cancel: the tail alone gives $+3.8$~nm and the cut at the surface alone $-1.7$~nm. It grows quickly with $L$, to 16~nm for $L=30$~nm and 42~nm for $L=45$~nm. The consistent procedure is to fit $R_p$ and $\sigma$ to the region around the peak and $L$ to the straight part of the logarithmic plot. One must then check that this straight part is tangent to the fitted parabola. The model fixes the height of the tail once $L$ is chosen, while in a real implant that height depends on the fraction of ions that channel. Suppose a fraction $f$ of the dose is spread as the Gaussian convolved with $e^{-x/L}$ and added to the core. With the same $R_p$, $\sigma$, $L$ and $Q$, the metallurgical junction then lies at 261, 289 and 307~nm for $f=0.01$, 0.2 and 0.5. Where the measured line is not tangent, \eqref{join} and the 288~nm do not apply.

\textbf{Q:} I may know $L$ to ten per cent at best. Does your joining point survive that?

\textbf{A:} It is sensitive. From \eqref{join}, with the core fixed,
\begin{equation}
\frac{dx_t}{dL}=-\frac{\sigma^2}{L^2}=-4
\end{equation}
in the example. Raising $L$ from 20 to 22~nm moves $x_t$ from 190 to 182.7~nm. The linear estimate of $-8$~nm slightly overstates the shift because $1/L$ is curved.

The metallurgical junction moves the other way. Insert $x_t$ and $N_t$ in \eqref{xm}:
\begin{align}
x_m&=R_p+\frac{\sigma^2}{L}+L\left[\ln\frac{N_p}{N_B}-\frac{\sigma^2}{2L^2}\right]\nonumber\\
&=R_p+L\ln\frac{N_p}{N_B}+\frac{\sigma^2}{2L}.
\end{align}
At fixed $N_p$ its derivative is
\begin{equation}
\frac{dx_m}{dL}=\ln\frac{N_p}{N_B}-\frac{\sigma^2}{2L^2}=\ln\frac{N_t}{N_B},
\end{equation}
which is 4.9 here. A change of 2~nm should thus add about 10~nm. The full calculation at fixed dose gives 298~nm, against 288~nm before. The tail starts earlier, but it falls more slowly.

\section{Where the real implant departs from the model}

\textbf{Q:} Boron profiles are not symmetric about their peak. Does that spoil the formula?

\textbf{A:} It changes the joining point, because \eqref{logslope} used the slope of a Gaussian. Let the core have a rough skewness $\gamma=-0.3$, which means a longer side towards the surface. With $u=(x-R_p)/\sigma$, a simple skewed core is the Gram--Charlier form
\begin{equation}
G_\gamma\propto e^{-u^2/2}\left[1+\frac{\gamma}{6}(u^3-3u)\right],
\end{equation}
where $R_p$ is now the mean of the core rather than its peak. This form turns negative beyond 233~nm, so it can serve only as a core that is replaced by the tail before that depth. Matching its logarithmic slope to $-1/L$ numerically gives a joining point of 178~nm instead of 190~nm. At the same dose the metallurgical junction is at 287~nm instead of 288~nm. The near agreement of the second pair is a result for these numbers, not a general rule. The general condition is still equality of logarithmic slopes; the simple expression \eqref{join} is its Gaussian case.

\textbf{Q:} You also let the Gaussian run past the surface and the tail run to infinity.

\textbf{A:} The part of the Gaussian lying at $x<0$ would amount to 0.3\% of the retained dose. It is cut off, and $N_p$ is set by the atoms inside. At the other end, real ions have a largest range. The model places 0.02\% of the dose beyond $x_m$. An end of the tail deeper than $x_m$ can therefore change the dose balance by at most that fraction. If the tail ended before 288~nm, however, \eqref{xm} would fail.

\textbf{Q:} And the anneal? Nobody uses the wafer as it leaves the implanter.

\textbf{A:} The formulas so far describe the profile before heating, so diffusion has to be added. For a constant diffusivity $D$ and time $t$, and far from the surface, diffusion spreads each layer into a Gaussian of variance $s^2=2Dt$. Apply this to an exponential, writing the starting depth as $x-v$. The exponent to be integrated over $v$ is
\begin{equation}
-\frac{x-v}{L}-\frac{v^2}{2s^2}
=-\frac xL-\frac{(v-s^2/L)^2}{2s^2}+\frac{s^2}{2L^2}.
\end{equation}
The normalized Gaussian in $v$ integrates to one. The exponential keeps its decay length and is multiplied by $e^{s^2/(2L^2)}=e^{Dt/L^2}$. At a fixed concentration it has moved deeper by
\begin{equation}
\Delta x=L\,\frac{Dt}{L^2}=\frac{Dt}{L}.
\end{equation}
The atoms arriving at $x$ come mainly from around $x-s^2/L$. This region must lie several $s$ beyond $x_t$, so that the core does not matter.

Take 10~s at 1273~K and a rough intrinsic boron diffusivity, $0.8\exp(-3.5\,\text{eV}/k_BT)$~cm$^2$/s, which is $1.11\times10^{-14}$~cm$^2$/s. Then $Dt=11.1$~nm$^2$ and $\Delta x=11.1/20=0.56$~nm.

\textbf{Q:} Half a nanometre. Then the anneal is harmless.

\textbf{A:} Not with that diffusivity taken on trust. Implantation leaves excess silicon interstitials, and these speed up boron diffusion until they have gone. Assume, for size only, a mean enhancement of thirty over the same 10~s. Then $Dt=334$~nm$^2$, $s=25.8$~nm and $\Delta x=334/20=16.7$~nm. Direct numerical convolution of the joined profile gives the same shift, 16.7~nm, so the tail estimate is good here even though the broadening exceeds $L$. The enhancement itself is an assumption, and the real one depends on the damage and on the heating cycle. A rough count of one excess interstitial per implanted ion gives, for this dose, an equivalent factor of only about 4 to 8 if the excess is released at 1273~K, and 35 to 70 if it is released near 1073~K during the heating.

\textbf{Q:} How should I then read your 190 and 288~nm beside a real boron implant?

\textbf{A:} As estimates for a rough 30~keV case before annealing. The range and straggle are of the usual size for that energy. The decay length is the least certain input, since it depends on how the beam is aligned with the crystal and on accumulated damage; the model does not predict it. A ten per cent change in $L$ moves the metallurgical junction by 9 to 10~nm, and $L$ may be in doubt by much more than that: in the model $L=30$~nm puts the junction at 343~nm and $L=45$~nm at 434~nm, with 12\% and 27\% of the dose in the tail. Such depths are comparable to the largest range of a 30~keV boron ion, roughly 0.3 to 0.5~$\mu$m from electronic stopping alone, so there the endless exponential may no longer apply. The assumed enhanced diffusion moves it by 17~nm. The joining point shifts by 12~nm for the Gram--Charlier core with $\gamma=-0.3$, and by about 14~nm for skew-normal or Pearson~III cores with the same mean, straggle and skewness. It is a construction point of the fitted curve, and no physical boundary in the silicon sits there.

\section*{Table of computed values}
\begin{verbatim}
Boron in silicon near 30 keV, rough typical inputs
projected range Rp = 110.0 nm
core straggle sigma = 40.0 nm
tail decay length L = 20.0 nm
retained dose = 1.00e+13 cm^-2
background doping = 1.00e+15 cm^-3
joining point from numerical slopes = 190.000 nm
joining point from formula = 190.000 nm
largest formula error, three test sets = 1.2e-05 nm
joining level / peak = 0.1353
effective width dose/peak = 100.392 nm
peak concentration = 9.9610e+17 cm^-3
concentration at joining point = 1.3481e+17 cm^-3
share of dose in tail = 2.70 %
metallurgical depth, joined profile = 288.08 nm
peak of pure Gaussian, same dose = 1.0003e+18 cm^-3
metallurgical depth, pure Gaussian = 258.68 nm
depth added by tail = 29.40 nm
log slope of core at Rp+sigma = -0.02500 nm^-1
log slope of tail at Rp+sigma = -0.05000 nm^-1
tail / continued core at 250 nm = 3.080
mean depth of whole profile = 110.90 nm
standard deviation of whole profile = 40.30 nm
wrong joining point from these moments = 192.10 nm
Neglected effects
d(joining point)/dL = -4.000 (nm per nm)
L raised to 22.0 nm: joining point = 182.73 nm
L raised to 22.0 nm: metallurgical depth = 298.18 nm
core skewness assumed = -0.30
joining point with skewness = 178.48 nm
metallurgical depth with skewness = 287.27 nm
Gaussian part outside surface / dose = 0.298 %
dose beyond metallurgical depth = 0.0200 %
anneal = 1273 K for 10 s
diffusivity prefactor = 0.80 cm^2/s, activation = 3.50 eV
intrinsic diffusivity = 1.113e-14 cm^2/s
enhancement 1: Dt = 11.13 nm^2, sqrt(2Dt) = 4.72 nm
  depth shift = 0.557 nm, estimate Dt/L = 0.557 nm
enhancement 30: Dt = 334.03 nm^2, sqrt(2Dt) = 25.85 nm
  depth shift = 16.701 nm, estimate Dt/L = 16.702 nm
\end{verbatim}
